# Finding the junction depth of a Gaussian implant

## Question

I am stuck on this exercise. A wafer has uniform background doping of $10^{17}\ \mathrm{cm^{-3}}$. Ions of the opposite doping type are implanted with a dose of $10^{15}\ \mathrm{cm^{-2}}$. Their depth profile is a Gaussian with range 100 nm and straggle 30 nm. I have to show that the deeper junction lies near 214 nm.

I know that I should set the two concentrations equal, but I have a dose per area and a background per volume. Also, "deeper" suggests two junctions, and when I try to solve the equation one of my depths comes out negative. Have I made a mistake?

Finally, how far should I trust the answer for a real wafer? I have in mind a donor implant into p-type InP, which will be annealed afterwards.

## Answer

The negative depth is correct. It means that this wafer has one junction, not two. The missing link between your two concentrations is that the area under the depth profile must equal the dose.

### From dose to peak concentration

Let $x$ be depth below the surface, $Q$ the dose, $R$ the range (here the mean depth), $s$ the straggle (the standard deviation of depth), and $N_B$ the background concentration. The implant profile is

$$
N(x)=N_p\exp\left[-\frac{(x-R)^2}{2s^2}\right].
$$

I first assume that every implanted dopant is active, that none has diffused, and that the Gaussian holds right down to the background level. These assumptions are examined below.

To find $N_p$, integrate over depth and substitute $u=(x-R)/s$, so that $dx=s\,du$:

$$
Q=\int_{-\infty}^{\infty}N(x)\,dx
=N_p s\int_{-\infty}^{\infty}e^{-u^2/2}\,du .
$$

Call the last integral $I$. Its square is an integral over a plane, which is easy in polar coordinates:

$$
I^2=\iint e^{-(u^2+v^2)/2}\,du\,dv
=2\pi\int_0^\infty r e^{-r^2/2}\,dr=2\pi .
$$

Since $I$ is positive, $I=\sqrt{2\pi}$, and therefore

$$
N_p=\frac{Q}{\sqrt{2\pi}\,s}.
$$

With $s=30\ \mathrm{nm}=30\times10^{-7}\ \mathrm{cm}$,

$$
N_p=\frac{10^{15}\ \mathrm{cm^{-2}}}
{\sqrt{2\pi}\,(30\times10^{-7}\ \mathrm{cm})}
=1.33\times10^{20}\ \mathrm{cm^{-3}} .
$$

Dividing an areal dose by a length has given a volume concentration, as it must.

### The junction

The metallurgical junction is where the net doping $N-N_B$ changes sign. Setting $N=N_B$, dividing by $N_p$ and taking logarithms gives

$$
-\frac{(x-R)^2}{2s^2}=\ln\frac{N_B}{N_p}
\quad\Longrightarrow\quad
(x-R)^2=2s^2\ln\frac{N_p}{N_B}.
$$

For $N_p>N_B$ the right side is positive, and there are two roots:

$$
x_\pm=R\pm d,\qquad
d=s\sqrt{2\ln\frac{N_p}{N_B}} .
$$

Here $N_p/N_B=1330$, whose logarithm is 7.193. Thus

$$
d=30\ \mathrm{nm}\times\sqrt{2\times7.193}=113.8\ \mathrm{nm},
$$

$$
x_j=x_+=100+113.8=213.8\ \mathrm{nm}\approx214\ \mathrm{nm}.
$$

This is 2138 Å. The junction lies 3.79 straggles beyond the range because the peak is more than a thousand times the background.

### Why there is only one junction here

The other root is $x_-=100-113.8=-13.8$ nm, which is outside the wafer. You can confirm this from the surface concentration:

$$
N(0)=N_p e^{-R^2/(2s^2)}=5.1\times10^{17}\ \mathrm{cm^{-3}}>N_B .
$$

The implant already outweighs the background at the surface. For donors in a p-type wafer, the order is therefore n-type from the surface to 214 nm, then p-type.

Two junctions require $x_->0$, which means $R>d$. With the same dose, straggle and background, the range must exceed 113.8 nm. For example, $R=150$ nm gives junctions at 36.2 and 263.8 nm, with a buried n-type layer between them. In that case the word "deeper" is needed.

If $N_p=N_B$, the two roots merge at $R$ and the net doping touches zero without changing sign. If $N_p<N_B$, the implant nowhere overcomes the background and there is no junction.

The Gaussian also has a small part at negative depth, where there is no wafer. Its share of the dose is

$$
f=\frac1Q\int_{-\infty}^{0}N\,dx
=\frac12\operatorname{erfc}\left(\frac{R}{\sqrt2\,s}\right)
=4.3\times10^{-4}.
$$

If $Q$ were instead the dose retained inside the wafer, $N_p$ would be larger by the factor $1/(1-f)$. The junction would move by 0.003 nm, which is negligible.

### How sensitive is the depth?

Square the formula for $d$ and insert $N_p$:

$$
d^2=2s^2\ln\frac{Q}{\sqrt{2\pi}\,sN_B}.
$$

At fixed $s$, $R$ and $N_B$, differentiation with respect to $\ln Q$ gives $2d\,\partial d/\partial\ln Q=2s^2$, so

$$
\frac{\partial x_j}{\partial\ln Q}=\frac{s^2}{d}=7.9\ \mathrm{nm}.
$$

This is also the local decay length of the profile at the junction, because $N'/N=-(x-R)/s^2$ equals $-d/s^2$ there. A steep profile makes the depth insensitive to dose: doubling the dose moves the junction deeper by only 5.4 nm.

Now vary $s$ at fixed dose. The factor $s^2$ grows, but the logarithm contains $-\ln s$ because the peak falls:

$$
2d\frac{\partial d}{\partial s}
=4s\ln\frac{N_p}{N_B}-2s
=\frac{2d^2}{s}-2s .
$$

Dividing by $2d$,

$$
\frac{\partial x_j}{\partial s}
=\frac ds-\frac sd=3.53 .
$$

Each extra nanometre of straggle therefore moves the junction about 3.5 nm deeper, to first order. An error in the range moves it one for one.

### What annealing does

Suppose the dopants diffuse with a constant diffusion coefficient $D$ for a time $t$. Try a Gaussian whose variance $S$ depends on time:

$$
N=\frac{Q}{\sqrt{2\pi S}}
\exp\left[-\frac{(x-R)^2}{2S}\right].
$$

Its derivatives are

$$
\frac{\partial N}{\partial S}
=N\left[\frac{(x-R)^2}{2S^2}-\frac1{2S}\right],
\qquad
\frac{\partial^2N}{\partial x^2}
=N\left[\frac{(x-R)^2}{S^2}-\frac1S\right].
$$

The first is half the second. Hence the diffusion equation $\partial N/\partial t=D\,\partial^2N/\partial x^2$ holds if $dS/dt=2D$, or $S=s^2+2Dt$. The junction formula survives with $s$ replaced by $\sqrt{s^2+2Dt}$.

For an illustrative diffusion length $\sqrt{2Dt}=10$ nm, the new straggle is $\sqrt{30^2+10^2}=31.6$ nm and the junction moves to 219.5 nm, a shift of $+5.7$ nm. This solution ignores the surface. Solving the diffusion equation numerically with a surface that lets no dopant escape also gives 219.5 nm, so the surface does not matter to the deep junction at this diffusion length.

Annealing also activates dopants, and there are two different ways in which activation can be incomplete.

- If the same fraction is active at every depth, replace $Q$ by the active dose. A fraction of one half puts the junction at 208.2 nm, a shift of $-5.6$ nm.
- If there is instead an upper limit $C$ on the active concentration, the active profile is the smaller of $N$ and $C$. The peak is flattened, but the junction stays at 213.8 nm provided $C>N_B$, because the profile near the junction is untouched.

The second case can still cost much of the dose. Take $C=2\times10^{19}\ \mathrm{cm^{-3}}$. The flat region extends a distance $h$ on each side of $R$, where $N(R\pm h)=C$:

$$
h=s\sqrt{2\ln(N_p/C)}=58.4\ \mathrm{nm}.
$$

This is less than $R$, so the flat region fits inside the wafer. Adding its dose to that of the two Gaussian flanks, and removing the part above the surface, gives

$$
Q_{\rm active}=2hC
+Q\operatorname{erfc}\left(\frac{h}{\sqrt2\,s}\right)-fQ
=2.85\times10^{14}\ \mathrm{cm^{-2}} .
$$

Only about 28% of the implanted dose is then active, although the junction depth has not changed. Junction depth alone cannot tell you how conductive the layer is.

### A channelling tail

In a crystal, some ions travel along open channels and stop deeper than the Gaussian predicts. As a simple model, attach an exponential tail with decay length $L$. For a smooth join, the logarithmic slopes must agree:

$$
-\frac{x_t-R}{s^2}=-\frac1L
\quad\Longrightarrow\quad
x_t=R+\frac{s^2}{L}.
$$

At this point the Gaussian has fallen to $N_p'e^{-s^2/(2L^2)}$, where $N_p'$ is the new peak. Beyond it,

$$
N(x)=N_p'e^{-s^2/(2L^2)}e^{-(x-x_t)/L}.
$$

Set this equal to $N_B$, take logarithms and insert $x_t$:

$$
\begin{aligned}
x_j&=x_t+L\ln\frac{N_p'}{N_B}-\frac{s^2}{2L}\\
&=R+L\ln\frac{N_p'}{N_B}+\frac{s^2}{2L}.
\end{aligned}
$$

This holds if the resulting $x_j$ lies beyond $x_t$. Keeping the total dose fixed determines the peak. The Gaussian part runs up to $u=s/L$, and the tail contributes its starting height times $L$:

$$
Q=N_p'\left\{s\sqrt{\frac\pi2}
\left[1+\operatorname{erf}\left(\frac{s}{\sqrt2L}\right)\right]
+Le^{-s^2/(2L^2)}\right\}.
$$

For $L=15$ nm, the tail starts at 160 nm and $N_p'=1.324\times10^{20}\ \mathrm{cm^{-3}}$, almost the old peak. Then

$$
x_j=100+15\ln(1324)+\frac{30^2}{2\times15}
=237.8\ \mathrm{nm}.
$$

The shift is $+24$ nm, although just 2.7% of the ions lie beyond 160 nm, against 2.3% for the pure Gaussian, so only about 0.4% of the dose has been added there. The reason is the slope: the tail takes 15 nm to fall by a factor $e$, whereas the pure Gaussian near its junction takes 7.9 nm.

### The electrical junction is a region

The metallurgical junction is a crossing of dopant concentrations. Around it, carriers leave behind a charged depletion region. For donors in p-type material, let its edges be $x_n<x_j<x_p$. I use the depletion approximation: no mobile carriers between the edges, full ionization there, and neutrality outside.

In atomic units, with relative permittivity $\epsilon$, the electric field $E$ obeys

$$
\frac{dE}{dx}=\frac{4\pi}{\epsilon}(N-N_B),
\qquad E(x_n)=E(x_p)=0 .
$$

Integrating between the edges gives charge balance:

$$
\int_{x_n}^{x_p}N\,dx=N_B(x_p-x_n).
$$

The built-in potential $V$ is the integral of the field. Integrate by parts; the boundary term vanishes because $E$ is zero at both edges:

$$
V=\int_{x_n}^{x_p}E\,dx
=-\int_{x_n}^{x_p}x\frac{dE}{dx}\,dx
=\frac{4\pi}{\epsilon}
\left[\frac{N_B(x_p^2-x_n^2)}2-\int_{x_n}^{x_p}xN\,dx\right].
$$

The last integral follows from $N'=-(x-R)N/s^2$, or $xN=RN-s^2N'$:

$$
\int_{x_n}^{x_p}xN\,dx
=R\int_{x_n}^{x_p}N\,dx-s^2[N(x_p)-N(x_n)].
$$

Charge balance and the potential are two equations for the two edges. For voltages in volts and ordinary lengths, replace $4\pi/\epsilon$ by $e/(\epsilon_0\epsilon)$, with $e$ the elementary charge.

With rough InP values $\epsilon=12.5$ and $V=1.3$ V, the solution is $x_n=189.5$ nm and $x_p=332.3$ nm. The region is about 143 nm wide and lies mostly on the lightly doped p side. Both sharp edges belong to the depletion approximation. On the n side the doping keeps rising steeply, so a field persists: with mobile electrons included it is still about 0.07 MV/cm at 189.5 nm, nearly half the peak. The 1.3 V is roughly the drop from that edge to the p bulk; from the heavily doped layer the full drop is nearer 1.5 V. The edge at 332 nm is also not sharp. In reality the hole density recovers gradually, over a few Debye lengths of about 13 nm each. If your device needs a neutral p layer, allow for it to begin some tens of nanometres beyond 332 nm at zero bias, not at 214 nm.

In this approximation the peak field is about 0.16 MV/cm at zero bias. That is below the field for avalanche breakdown in InP, which is roughly 0.5 MV/cm or more depending on the doping, but reverse bias raises the field, so this is no statement about the breakdown voltage.

The n-type layer can also be degenerate, meaning that its electrons fill states well above the band edge. For parabolic bands in atomic units, with electron mass $m$, a filled sphere in wavevector space has density $n=k_F^3/(3\pi^2)$, including two spins. Hence

$$
E_F=\frac{k_F^2}{2m}=\frac{(3\pi^2n)^{2/3}}{2m}.
$$

At $n=2\times10^{19}\ \mathrm{cm^{-3}}$ and a rough mass of 0.08 electron masses, $E_F=0.34$ eV, compared with a thermal energy of 0.026 eV at 300 K. Nondegenerate carrier formulas therefore fail in that layer. The parabolic band is itself only an estimate at such a high filling. Neither point moves the metallurgical junction, which is defined by the dopants.

### How this compares with your InP wafer

A depth of about 100 nm and a straggle of a few tens of nanometres are in the rough regime of a donor implant of order 100 keV into InP. The actual pair depends on the ion, its energy and the beam direction. The exercise's 30 nm is narrow for InP: binary-collision estimates for Si, S or Se give a straggle of roughly 0.45 of the range, about 45 nm at a range of 100 nm, and the junction formula then gives about 266 nm, some 50 nm deeper than 214 nm. At room temperature a dose of $10^{15}\ \mathrm{cm^{-2}}$ also deposits enough damage to amorphize the implanted InP, which limits channelling and complicates activation; none of the models above includes this damage. The dose is high for this material: the calculated peak is more than six times the rough active limit of $2\times10^{19}\ \mathrm{cm^{-3}}$ used above, so full activation near the peak is not a realistic assumption. For the junction depth, the value of the straggle and the purely Gaussian tail can be the more serious assumptions. Among the three separate shifts calculated here, with the other settings held fixed, channelling gives the largest, $+24$ nm, against $+5.7$ nm for diffusion and $-5.6$ nm for half activation. That ranking belongs to the chosen tail, diffusion length and active fraction; a longer anneal or a better suppressed tail could change it.

So 214 nm is the right answer to the exercise, but its three-digit precision belongs to the model, not to a real wafer. For your wafer, the depth could differ by tens of nanometres, and you would need a measured or simulated profile after annealing, including its tail, to do better. The numerical output below lists the values in full.

## Values computed for the example and the checks

```
Dose: 1.00e+15 cm^-2
Range: 100.0 nm
Straggle: 30.0 nm
Background: 1.00e+17 cm^-3
Peak concentration: 1.3298e+20 cm^-3
Peak/background: 1329.8 (no unit)
ln(peak/background): 7.1928 (no unit)
Distance from range to junction: 113.78 nm
Distance in straggles: 3.7928 (no unit)
Junction depth: 213.78 nm
Junction depth, converted: 2137.8 angstrom
Junction by quadrature and root search: 213.78 nm
Shallower root: -13.78 nm
Surface implant concentration: 5.141e+17 cm^-3
Junctions inside wafer: 1 (count)
Range needed for two junctions: above 113.78 nm
Test range with two junctions: 150.0 nm
Its junctions: 36.22 and 263.78 nm
Gaussian fraction above surface: 4.291e-04 (no unit)
Shift if retained dose is Q: 0.0034 nm
dx_j/dlnQ: 7.910 nm
dx_j/ds: 3.529 nm per nm
Shift on doubling dose: +5.36 nm
Diffusion length sqrt(2Dt): 10.0 nm
Straggle after diffusion: 31.62 nm
Junction after diffusion: 219.50 nm
Junction by time stepping: 219.50 nm
Diffusion shift: +5.71 nm
Channelling tail decay length: 15.0 nm
Tail starts at: 160.0 nm
Dose fraction in tail: 2.69 percent
Peak with tail: 1.3242e+20 cm^-3
Junction with tail: 237.83 nm
Channelling shift: +24.04 nm
Uniform active fraction: 0.50 (no unit)
Junction at that activation: 208.16 nm
Activation shift: -5.62 nm
Largest of the three shifts: channelling
Active concentration cap: 2.00e+19 cm^-3
Half-width of capped region: 58.40 nm
Active dose under cap: 2.847e+14 cm^-2
Junction under cap: 213.78 nm
InP relative permittivity, rough: 12.5 (no unit)
InP built-in potential, rough: 1.30 V
Depletion edge on n side: 189.5 nm
Depletion edge on p side: 332.3 nm
Depletion width: 142.8 nm
Donors at n-side edge: 1.56e+18 cm^-3
Peak field at zero bias: 0.161 MV/cm
InP electron mass, rough: 0.080 electron masses
Parabolic Fermi energy at cap: 0.336 eV
Fermi energy from filled box: 0.337 eV
Temperature: 300 K
Thermal energy: 0.0259 eV
```
